# DEPT intensities and the separation of CH, CH2 and CH3 signals: a numerical check

```python
# DEPT editing of CHn groups, tested by full density-matrix propagation.
# Result under test: signal along +Sx = n sin(theta) cos(theta)^(n-1)
# for delay tau = 1/(2J), and the combinations of the 45, 90 and 135 degree
# spectra that return the amounts of CH, CH2 and CH3.
# I = protons (n equivalent spins), S = carbon, theta = last proton pulse,
# phi = pi J tau, J = one-bond coupling in Hz, offsets in rad/s.
# Signals are in units of one proton polarization carried by the carbon.
import numpy as np
from functools import lru_cache, reduce
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

PAULI_HALF = {
    "x": np.array([[0, 1], [1, 0]], complex) / 2,
    "y": np.array([[0, -1j], [1j, 0]], complex) / 2,
    "z": np.array([[1, 0], [0, -1]], complex) / 2,
}


@lru_cache(maxsize=None)
def spin_operators(n):
    """List of operator dictionaries: n protons, then the carbon."""
    spins = []
    for position in range(n + 1):
        ops = {}
        for axis, matrix in PAULI_HALF.items():
            factors = [np.eye(2)] * (n + 1)
            factors[position] = matrix
            ops[axis] = reduce(np.kron, factors)
        spins.append(ops)
    return spins


def evolve(rho, generator):
    u = expm(-1j * generator)
    return u @ rho @ u.conj().T


def dept(n, theta, J, tau, offset_H=0.0, offset_C=0.0, J_HH=0.0,
         pol_H=1.0, pol_C=0.0, first_sign=1, proton180=True,
         carbon180=True, stop_before_theta=False):
    """Return Sx + i Sy amplitude at the start of decoupled acquisition."""
    spins = spin_operators(n)
    protons, S = spins[:n], spins[n]
    F = {a: sum(p[a] for p in protons) for a in "xyz"}
    H = offset_H * F["z"] + offset_C * S["z"] + 2 * np.pi * J * F["z"] @ S["z"]
    for i in range(n):
        for j in range(i):
            for a in "xyz":
                H = H + 2 * np.pi * J_HH * protons[i][a] @ protons[j][a]
    rho = pol_H * F["z"] + pol_C * S["z"]
    rho = evolve(rho, first_sign * np.pi / 2 * F["x"])
    rho = evolve(rho, H * tau)
    rho = evolve(rho, np.pi * proton180 * F["x"] + np.pi / 2 * S["x"])
    rho = evolve(rho, H * tau)
    if stop_before_theta:
        return rho
    rho = evolve(rho, theta * F["y"] + np.pi * carbon180 * S["x"])
    rho = evolve(rho, H * tau)
    norm = np.trace(S["x"] @ S["x"]).real
    return (np.trace(rho @ S["x"]).real
            + 1j * np.trace(rho @ S["y"]).real) / norm


def ideal(n, theta):
    return n * np.sin(theta) * np.cos(theta) ** (n - 1)


J0 = 140.0
tau0 = 1 / (2 * J0)
angles_deg = np.array([45.0, 90.0, 135.0])
angles = np.radians(angles_deg)
test_angles = np.radians([20.0, 45.0, 77.0, 90.0, 135.0, 160.0])
shifts = dict(offset_H=2 * np.pi * 310.0, offset_C=-2 * np.pi * 470.0,
              J_HH=-12.0)

# Intensity law, with shifts and proton-proton coupling switched on
worst = 0.0
for n in (1, 2, 3, 4):
    for th in test_angles:
        worst = max(worst, abs(dept(n, th, J0, tau0, **shifts) - ideal(n, th)))
assert worst < 1e-9

# Multiple-quantum state just before the theta pulse
for n in (1, 2, 3, 4):
    spins = spin_operators(n)
    S = spins[n]
    carbon_part = [-S["y"], S["x"], S["y"], -S["x"]][n - 1]
    expected = 0
    for active in range(n):
        term = carbon_part
        for k in range(n):
            term = term @ (2 * spins[k]["x" if k == active else "z"])
        expected = expected + term
    found = dept(n, 0.0, J0, tau0, stop_before_theta=True)
    assert np.allclose(found, expected, atol=1e-10)

# Roles of the two 180 degree pulses
for n in (1, 2, 3):
    for th in test_angles:
        no_c = dept(n, th, J0, tau0, carbon180=False)
        assert abs(no_c - (-1) ** n * ideal(n, th)) < 1e-9
        w = 2 * np.pi * 23.0
        no_h = dept(n, th, J0, tau0, offset_H=w, proton180=False)
        assert abs(no_h - np.cos(2 * w * tau0) * ideal(n, th)) < 1e-9

# Native carbon magnetization and its removal by the phase cycle
for n in (1, 2, 3):
    for th in test_angles:
        native = dept(n, th, J0, tau0, pol_H=0.0, pol_C=1.0)
        assert abs(native - 1j * np.cos(th) ** n) < 1e-9
        plus = dept(n, th, J0, tau0, pol_H=4.0, pol_C=1.0)
        minus = dept(n, th, J0, tau0, pol_H=4.0, pol_C=1.0, first_sign=-1)
        assert abs((plus - minus) / 2 - 4.0 * ideal(n, th)) < 1e-9

# Editing: inverse of the simulated response against the closed weights
response = np.array([[dept(n, th, J0, tau0).real for n in (1, 2, 3)]
                     for th in angles])
r2 = np.sqrt(2)
weights = np.array([[0, 1, 0], [0.5, 0, -0.5], [r2 / 3, -2 / 3, r2 / 3]])
assert np.allclose(np.linalg.inv(response), weights, atol=1e-9)
x = np.cos(angles)
vandermonde = (6 * np.prod(np.sin(angles))
               * (x[1] - x[0]) * (x[2] - x[0]) * (x[2] - x[1]))
determinant = np.linalg.det(response)
assert abs(determinant - vandermonde) < 1e-9

# Noise of the edited spectra: random noise against the closed factors
rng = np.random.default_rng(7)
noise = (weights @ rng.standard_normal((3, 200000))).std(axis=1)
noise_formula = np.array([1, 1 / r2, np.sqrt(8) / 3])
assert np.allclose(noise, noise_formula, rtol=0.01)  # sampling error 0.2 %

# Delay not matched to J: general intensity law
for n in (1, 2, 3, 4):
    for J in (100.0, 125.0, 170.0):
        phi = np.pi * J * tau0
        s2, c2 = np.sin(phi) ** 2, np.cos(phi) ** 2
        for th in test_angles:
            law = n * np.sin(th) * s2 * (c2 + s2 * np.cos(th)) ** (n - 1)
            assert abs(dept(n, th, J, tau0, **shifts) - law) < 1e-9

# Crosstalk between edited spectra for three different couplings
J_real = np.array([160.0, 130.0, 125.0])
response_real = np.array([[dept(n, th, J_real[n - 1], tau0).real
                           for n in (1, 2, 3)] for th in angles])
crosstalk = weights @ response_real
s2 = np.sin(np.pi * J_real * tau0) ** 2
c2 = 1 - s2
crosstalk_law = np.array([
    [s2[0], 2 * s2[1] * c2[1], 3 * s2[2] * c2[2] ** 2],
    [0, s2[1] ** 2, 3 * s2[2] ** 2 * c2[2]],
    [0, 0, s2[2] ** 3]])
assert np.allclose(crosstalk, crosstalk_law, atol=1e-9)

# Unresolved line with known amounts
amounts = np.array([1.0, 2.0, 1.5])
line = response @ amounts
recovered = weights @ line
assert np.allclose(recovered, amounts, atol=1e-9)
line_real = response_real @ amounts
recovered_real = weights @ line_real

# Angle of greatest CH3 signal, searched on the simulated signal
best = minimize_scalar(lambda th: -dept(3, th, J0, tau0).real,
                       bounds=(0.1, 1.4), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x - np.arctan(1 / r2)) < 1e-5
assert abs(-best.fun - 2 / np.sqrt(3)) < 1e-9

# Pulse 5 % too long in the nominal 90 degree spectrum
bad_angle = 1.05 * np.pi / 2
residue = dept(2, bad_angle, J0, tau0).real

names = ["CH", "CH2", "CH3"]
print(f"Coupling used to set the delay: {J0:.0f} Hz")
print(f"Delay tau = 1/(2J): {1e3 * tau0:.3f} ms")
print(f"Largest deviation, simulation from intensity law: {worst:.1e}")
print("Signals in units of one proton polarization on carbon:")
for k in range(3):
    row = ", ".join(f"{names[i]} {response[k, i] + 0.0:.4f}" for i in range(3))
    print(f"  theta = {angles_deg[k]:.0f} deg: {row}".replace("-0.0000", "0.0000"))
print(f"Determinant of the response matrix: {determinant:.4f}")
print("Weights of the (45, 90, 135) deg spectra:")
for k in range(3):
    print(f"  {names[k]}: " + ", ".join(f"{w:.4f}" for w in weights[k]))
print("Noise of edited spectra / noise of one spectrum (closed form):")
print("  " + ", ".join(f"{a} {b:.4f}" for a, b in zip(names, noise_formula)))
print("The same from random noise:")
print("  " + ", ".join(f"{a} {b:.3f}" for a, b in zip(names, noise)))
print(f"CH3 signal is greatest at theta = {np.degrees(best.x):.2f} deg")
print(f"Greatest CH3 signal: {-best.fun:.4f}")
print("Unresolved line, true amounts (relative):")
print("  " + ", ".join(f"{a} {b:.2f}" for a, b in zip(names, amounts)))
print("Line intensity, matched delay, at 45, 90, 135 deg:")
print("  " + ", ".join(f"{v:.4f}" for v in line))
print("Recovered amounts, matched delay:")
print("  " + ", ".join(f"{a} {b:.4f}" for a, b in zip(names, recovered)))
print("Actual couplings in the mismatched case (Hz):")
print("  " + ", ".join(f"{a} {b:.0f}" for a, b in zip(names, J_real)))
print("phi = pi J tau in the mismatched case (deg):")
print("  " + ", ".join(f"{a} {180 * b * tau0:.2f}"
                       for a, b in zip(names, J_real)))
print("Edited signal per unit amount of CH, CH2, CH3 (mismatched):")
for k in range(3):
    row = ", ".join(f"{v:.4f}" for v in crosstalk[k])
    print(f"  in {names[k]} spectrum: {row}".replace("-0.0000", "0.0000"))
print("Line intensity, mismatched delay, at 45, 90, 135 deg:")
print("  " + ", ".join(f"{v:.4f}" for v in line_real))
print("Apparent amounts, mismatched delay:")
print("  " + ", ".join(f"{a} {b:.4f}" for a, b in zip(names, recovered_real)))
print(f"Pulse 5 % too long: theta = {np.degrees(bad_angle):.1f} deg")
print(f"CH2 residue in that nominal 90 deg spectrum: {residue:.4f}")
print("OK")
```

Output:

```
Coupling used to set the delay: 140 Hz
Delay tau = 1/(2J): 3.571 ms
Largest deviation, simulation from intensity law: 1.6e-15
Signals in units of one proton polarization on carbon:
  theta = 45 deg: CH 0.7071, CH2 1.0000, CH3 1.0607
  theta = 90 deg: CH 1.0000, CH2 0.0000, CH3 0.0000
  theta = 135 deg: CH 0.7071, CH2 -1.0000, CH3 1.0607
Determinant of the response matrix: -2.1213
Weights of the (45, 90, 135) deg spectra:
  CH: 0.0000, 1.0000, 0.0000
  CH2: 0.5000, 0.0000, -0.5000
  CH3: 0.4714, -0.6667, 0.4714
Noise of edited spectra / noise of one spectrum (closed form):
  CH 1.0000, CH2 0.7071, CH3 0.9428
The same from random noise:
  CH 0.998, CH2 0.705, CH3 0.944
CH3 signal is greatest at theta = 35.26 deg
Greatest CH3 signal: 1.1547
Unresolved line, true amounts (relative):
  CH 1.00, CH2 2.00, CH3 1.50
Line intensity, matched delay, at 45, 90, 135 deg:
  4.2981, 1.0000, 0.2981
Recovered amounts, matched delay:
  CH 1.0000, CH2 2.0000, CH3 1.5000
Actual couplings in the mismatched case (Hz):
  CH 160, CH2 130, CH3 125
phi = pi J tau in the mismatched case (deg):
  CH 102.86, CH2 83.57, CH3 80.36
Edited signal per unit amount of CH, CH2, CH3 (mismatched):
  in CH spectrum: 0.9505, 0.0248, 0.0023
  in CH2 spectrum: 0.0000, 0.9751, 0.0795
  in CH3 spectrum: 0.0000, 0.0000, 0.9182
Line intensity, mismatched delay, at 45, 90, 135 deg:
  4.2398, 1.0034, 0.1009
Apparent amounts, mismatched delay:
  CH 1.0034, CH2 2.0694, CH3 1.3772
Pulse 5 % too long: theta = 94.5 deg
CH2 residue in that nominal 90 deg spectrum: -0.1564
OK
```
